**Interaction-expansion estimator: operator traces, exact diagonalization and noise**

The program tests \(G_C=G_0-G_0MG_0\), where \(G_0\) is the non-interacting impurity propagator and \(M\) is the inverse of the matrix \(D_{ij}=G_0(\tau_i-\tau_j)-\alpha_i\delta_{ij}\) between vertices at times \(\tau_i\) with shifts \(\alpha_i\). For a three-vertex configuration it asserts agreement with time-ordered operator traces and with their double Fourier integral. It asserts the bounds on \(\det D\) and on the elements of \(M\) for random configurations with two different baths. A Monte Carlo run of the full series is compared, within 4.5 standard errors, with exact diagonalization of a two-site model for the Green's function, the mean expansion order and the Hartree tail. Further assertions cover the high-frequency second moment of \(S(\omega)=\sum_{ij}M_{ij}e^{i\omega(\tau_i-\tau_j)}\), the \(\omega^{-2}\) decay of the noise in \(G\), and the absence of such decay in the self-energy and in an estimator with randomly sampled outer times.

## Verification by program

```python
"""
Interaction-expansion Monte Carlo for an impurity orbital with a bath.
Result under test: for vertices at times tau_i with shifts alpha_i,
    G_C(t,t') = G0(t-t') - sum_ij G0(t-tau_i) M_ij G0(tau_j-t'),
    M = inverse of D,  D_ij = G0(tau_i-tau_j) - alpha_i delta_ij,
    G(iw) = G0(iw) - G0(iw)^2 <S(w)>/beta,
    S(w) = sum_ij M_ij exp(i w (tau_i-tau_j)),
and the spread of S tends to a nonzero constant, so noise in G ~ w^-2.
G(t) = -<T c(t) c^dagger(0)>; equal times mean 0^-.
U: repulsion, beta: inverse temperature, delta: shift of alpha from 1/2,
s = +1 or -1: auxiliary label of a vertex. Energies are in a unit E.
"""
import numpy as np

U, beta, delta = 2.0, 5.0, 0.6
level, bath_level, hybrid = -0.8, 0.3, 0.5
h0 = np.array([[level + U / 2, hybrid], [hybrid, bath_level]])
rng = np.random.default_rng(2718)


def make_g0(h):
    """Imaginary-time propagator of orbital 0 for one-body matrix h."""
    energy, vec = np.linalg.eigh(h)
    weight = vec[0] ** 2 / (1 + np.exp(-beta * energy))

    def g(t):
        t = np.asarray(t, dtype=float)
        x = np.where(t > 0, t, t + beta)
        total = sum(w * np.exp(-e * x) for w, e in zip(weight, energy))
        return np.where(t > 0, -1.0, 1.0) * total
    return g


def vertex_matrix(g, times, alpha):
    return g(times[:, None] - times[None, :]) - np.diag(alpha)


def ladder(count):
    """Jordan-Wigner annihilation operators."""
    a, z, one = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.]), np.eye(2)
    ops = []
    for j in range(count):
        op = np.eye(1)
        for m in range(count):
            op = np.kron(op, z if m < j else (a if m == j else one))
        ops.append(op)
    return ops


g0 = make_g0(h0)
filling0 = float(g0(0.0))
e0, v0 = np.linalg.eigh(h0)
matsubara_n = np.array([0, 1, 3, 10, 30, 100, 500])
omega = (2 * matsubara_n + 1) * np.pi / beta


def g0_freq(w):
    return sum(v0[0, a] ** 2 / (1j * w - e0[a]) for a in range(2))


# ---- one configuration: operator traces against the matrix formula ----
c_ops = ladder(2)
fock_h = sum(h0[i, j] * c_ops[i].T @ c_ops[j]
             for i in range(2) for j in range(2))
fock_e, fock_v = np.linalg.eigh(fock_h)
c_imp = c_ops[0]
n_imp = c_imp.T @ c_imp


def ordered_trace(events):
    out, last = np.eye(4), beta
    for t, op in sorted(events, key=lambda ev: -ev[0]):
        out = out @ ((fock_v * np.exp(-(last - t) * fock_e)) @ fock_v.T) @ op
        last = t
    return np.trace(out @ ((fock_v * np.exp(-last * fock_e)) @ fock_v.T))


times = np.array([0.7, 1.9, 3.6])
labels = np.array([1.0, -1.0, 1.0])
alpha_up = 0.5 + labels * delta
vertices = [(t, n_imp - a * np.eye(4)) for t, a in zip(times, alpha_up)]
bare_trace = ordered_trace([])
vertex_trace = ordered_trace(vertices)
D = vertex_matrix(g0, times, alpha_up)
M_example = np.linalg.inv(D)
assert abs(vertex_trace / bare_trace - np.linalg.det(D)) < 1e-11


def g_trace(t, tp):
    sign = 1 if t > tp else -1
    return -sign * ordered_trace(
        vertices + [(t, c_imp), (tp, c_imp.T)]) / vertex_trace


def g_formula(t, tp):
    return float(g0(t - tp) - g0(t - times) @ M_example @ g0(times - tp))


trace_gap = 0.0
for t, tp in beta * rng.random((60, 2)):
    trace_gap = max(trace_gap, abs(g_trace(t, tp) - g_formula(t, tp)))
assert trace_gap < 1e-10

# ---- double Fourier integral of the operator trace, piecewise Gauss ----
gauss_x, gauss_w = np.polynomial.legendre.leggauss(12)


def pieces(points):
    edges = np.sort(np.concatenate(([0.0, beta], points)))
    for lo, hi in zip(edges[:-1], edges[1:]):
        for x, w in zip(gauss_x, gauss_w):
            yield lo + (hi - lo) * (x + 1) / 2, w * (hi - lo) / 2


w_test = omega[1]
integral = 0j
for t, wt in pieces(times):
    for tp, wtp in pieces(np.append(times, t)):
        integral += wt * wtp * np.exp(1j * w_test * (t - tp)) * g_trace(t, tp)
integral /= beta
phase = np.exp(1j * w_test * times)
s_example = phase @ M_example @ phase.conj()
fourier_formula = g0_freq(w_test) - g0_freq(w_test) ** 2 * s_example / beta
assert abs(integral - fourier_formula) < 1e-8

# ---- bounds on determinants and on M, two different baths ----
star = np.diag([0.1, -1.2, 0.4, 1.5])
star[0, 1:] = star[1:, 0] = [0.6, -0.4, 0.7]
low, high = delta - 0.5, delta + 0.5
largest_diag = 0.0
for g in (g0, make_g0(star)):
    for _ in range(500):
        k = int(rng.integers(1, 8))
        alpha = 0.5 + delta * rng.choice([-1.0, 1.0], k)
        Dk = vertex_matrix(g, beta * rng.random(k), alpha)
        signed = np.linalg.det(Dk) * np.prod(np.where(alpha > 1, -1.0, 1.0))
        assert low ** k * (1 - 1e-6) < signed < high ** k * (1 + 1e-6)
        Mk = np.abs(np.linalg.inv(Dk))
        largest_diag = max(largest_diag, np.diag(Mk).max())
        off = Mk - np.diag(np.diag(Mk))
        assert off.max() <= high ** (k - 2) / low ** k * (1 + 1e-6)
assert largest_diag <= 1 / low * (1 + 1e-6)

# ---- exact diagonalization of the interacting two-site model ----
f = ladder(4)                      # impurity up, bath up, impurity dn, bath dn
num = [op.T @ op for op in f]
H = U * num[0] @ num[2]
for d, b in ((0, 1), (2, 3)):
    H = H + level * num[d] + bath_level * num[b]
    H = H + hybrid * (f[d].T @ f[b] + f[b].T @ f[d])
E, V = np.linalg.eigh(H)
boltz = np.exp(-beta * (E - E[0]))
boltz /= boltz.sum()


def thermal(op):
    return float(boltz @ np.diag(V.T @ op @ V))


amp = (V.T @ f[0] @ V) ** 2 * (boltz[:, None] + boltz[None, :])
gap = E[None, :] - E[:, None]
G_exact = np.array([(amp / (1j * w - gap)).sum() for w in omega])
n_down, double = thermal(num[2]), thermal(num[0] @ num[2])
n_total = thermal(num[0] + num[2])
order_exact = beta * U * (delta ** 2 - 0.25 + n_total / 2 - double)
trace_exact = -beta * U * (n_down - 0.5)

# ---- Monte Carlo: independent walkers, unused slots of M are zero ----
walkers, slots = 500, 24
M = np.zeros((2, walkers, slots, slots))
tau = np.zeros((walkers, slots))
label = np.ones((walkers, slots))
used = np.zeros((walkers, slots), dtype=bool)
spin_sign = (1.0, -1.0)


def monte_carlo_step():
    """One insertion or removal attempt per walker; returns lowest ratio."""
    coin = rng.random(walkers) < 0.5
    k = used.sum(axis=1)
    w = np.flatnonzero(coin & (k < slots))
    t = beta * rng.random(len(w))
    s = rng.choice([-1.0, 1.0], len(w))
    free = np.argmin(used[w], axis=1)
    diff = t[:, None] - tau[w]
    row, col = g0(diff), g0(-diff)
    left, right, schur = [], [], []
    for q in (0, 1):
        m = M[q, w]
        left.append(np.einsum('wij,wj->wi', m, col))
        right.append(np.einsum('wi,wij->wj', row, m))
        shift = 0.5 + spin_sign[q] * s * delta
        schur.append(filling0 - shift - (row * left[q]).sum(axis=1))
    ratio = -beta * U / (k[w] + 1) * schur[0] * schur[1]
    lowest = ratio.min() if len(w) else 1.0
    ok = rng.random(len(w)) < ratio
    i, p = w[ok], free[ok]
    idx = np.arange(len(i))
    for q in (0, 1):
        x, y = left[q][ok], right[q][ok]
        x[idx, p] = -1.0
        y[idx, p] = -1.0
        y = y / schur[q][ok][:, None]
        M[q, i] += x[:, :, None] * y[:, None, :]
    tau[i, p], label[i, p], used[i, p] = t[ok], s[ok], True

    w = np.flatnonzero(~coin & (k > 0))
    pick = np.argmax(used[w] * rng.random((len(w), slots)), axis=1)
    pivot = [M[q, w, pick, pick] for q in (0, 1)]
    ratio = -k[w] / (beta * U) * pivot[0] * pivot[1]
    if len(w):
        lowest = min(lowest, ratio.min())
    ok = rng.random(len(w)) < ratio
    i, p = w[ok], pick[ok]
    for q in (0, 1):
        x = M[q, i, :, p]
        y = M[q, i, p, :] / pivot[q][ok][:, None]
        M[q, i] -= x[:, :, None] * y[:, None, :]
        M[q, i, p, :] = 0.0
        M[q, i, :, p] = 0.0
    used[i, p] = False
    return lowest


warmup, measurements, spacing = 300, 60, 20
lowest_ratio, largest_order = 1.0, 0
for _ in range(warmup):
    lowest_ratio = min(lowest_ratio, monte_carlo_step())
S_data, tr_data, off_data, order_data, random_data = [], [], [], [], []
for _ in range(measurements):
    for _ in range(spacing):
        lowest_ratio = min(lowest_ratio, monte_carlo_step())
    m = M[0]
    ph = np.exp(1j * tau[:, :, None] * omega)
    S_data.append((ph * (m @ ph.conj())).sum(axis=1))
    diag = np.einsum('wii->wi', m)
    tr_data.append(diag.sum(axis=1))
    off_data.append((m ** 2).sum(axis=(1, 2)) - (diag ** 2).sum(axis=1))
    order_data.append(used.sum(axis=1))
    t, tp = beta * rng.random((2, walkers))
    leg = np.einsum('wij,wj->wi', m, g0(tau - tp[:, None]))
    g_c = g0(t - tp) - (g0(t[:, None] - tau) * leg).sum(axis=1)
    random_data.append(beta * g_c[:, None]
                       * np.exp(1j * (t - tp)[:, None] * omega))
S_data, tr_data, off_data = map(np.array, (S_data, tr_data, off_data))
order_data, random_data = np.array(order_data), np.array(random_data)
largest_order = int(order_data.max())
assert lowest_ratio > 0 and largest_order < slots

drift = 0.0                        # updated M against a fresh inversion
for w in range(walkers):
    a = np.flatnonzero(used[w])
    if len(a):
        for q in (0, 1):
            alpha = 0.5 + spin_sign[q] * delta * label[w, a]
            fresh = np.linalg.inv(vertex_matrix(g0, tau[w, a], alpha))
            drift = max(drift, np.abs(fresh - M[q, w][np.ix_(a, a)]).max())
assert drift < 1e-7


def mean_error(data):
    """Mean and standard error from statistically independent walkers."""
    per_walker = data.mean(axis=0)
    return (per_walker.mean(axis=0),
            per_walker.std(axis=0, ddof=1) / np.sqrt(walkers))


G0w = g0_freq(omega)
G_data = G0w - G0w ** 2 * S_data / beta
G_mc, G_err = mean_error(G_data)
R_mc, R_err = mean_error(random_data)
k_mc, k_err = mean_error(order_data)
tr_mc, tr_err = mean_error(tr_data)
sigmas = 4.5                       # statistical tolerance in standard errors
assert np.all(np.abs(G_mc - G_exact) < sigmas * G_err)
assert np.all(np.abs(R_mc - G_exact) < sigmas * R_err)
assert abs(k_mc - order_exact) < sigmas * k_err
assert abs(tr_mc - trace_exact) < sigmas * tr_err

# ---- noise: floor of S, power law of G, self-energy does not improve ----
flat = (-1, measurements * walkers)
spread_S = S_data.reshape(-1, len(omega)).std(axis=0)
spread_G = G_data.reshape(-1, len(omega)).std(axis=0)
spread_R = random_data.reshape(-1, len(omega)).std(axis=0)
second_limit = tr_data ** 2 + off_data
excess, excess_err = mean_error(np.abs(S_data[:, :, -1]) ** 2 - second_limit)
# the extra two per cent allows for corrections of order 1/omega
assert abs(excess) < sigmas * excess_err + 0.02 * second_limit.mean()
floor = np.sqrt(tr_data.var() + off_data.mean())
slope = np.log(spread_G[-1] / spread_G[-2]) / np.log(omega[-1] / omega[-2])
assert abs(slope + 2) < 0.05
groups = G_data.mean(axis=0).reshape(50, walkers // 50, -1).mean(axis=1)
sigma_scatter = (1 / G0w - 1 / groups).std(axis=0, ddof=1)
assert 0.6 < sigma_scatter[-1] / sigma_scatter[-2] < 1.6
assert spread_R[-1] / spread_R[-2] > 0.95
inefficiency = G_err ** 2 * measurements * walkers / spread_G ** 2

print(f"U = {U} E, beta = {beta} 1/E, delta = {delta}")
print(f"impurity level {level} E, in G0 {h0[0, 0]:.2f} E")
print(f"bath level {bath_level} E, hybridization {hybrid} E")
print(f"G0(0^-) = {filling0:.6f} (dimensionless)")
print("three vertices, times (1/E):", times, " s:", labels)
for r in range(3):
    print("D row", r + 1, np.array2string(D[r], precision=5))
for r in range(3):
    print("M row", r + 1, np.array2string(M_example[r], precision=5))
print(f"det D = {np.linalg.det(D):.6f}")
print(f"G_C(3.0,1.0): G0 {float(g0(2.0)):.6f}, "
      f"formula {g_formula(3., 1.):.6f}, trace {g_trace(3., 1.):.6f}")
print(f"largest trace-formula difference {trace_gap:.1e}")
print(f"Fourier test at omega = {w_test:.5f} E, in 1/E:")
print(f"  integral {integral:.7f}, formula {fourier_formula:.7f}")
print(f"largest |M_ii| in bound test {largest_diag:.3f}, bound {1/low:.3f}")
print(f"walkers {walkers}, samples {walkers * measurements}, "
      f"warm-up steps {warmup}, spacing {spacing}")
print(f"mean order: MC {k_mc:.4f} +- {k_err:.4f}, exact {order_exact:.4f}")
print(f"largest measured order {largest_order}")
print(f"<n_down> exact {n_down:.6f}, double occupancy {double:.6f}")
print(f"<tr M>: MC {tr_mc:.4f} +- {tr_err:.4f}, exact {trace_exact:.4f}")
print("n, omega (E), G exact (1/E), G MC (1/E), standard error (1/E)")
for j, n in enumerate(matsubara_n):
    print(f"{n:3d} {omega[j]:9.4f} {G_exact[j]:.4e} "
          f"{G_mc[j]:.4e} {G_err[j]:.1e}")
print("one-sample spreads: n, S/beta (E), G (1/E), G/|G exact|,")
print("  random-time G (1/E); then error inefficiency factor")
for j, n in enumerate(matsubara_n):
    print(f"{n:3d} {spread_S[j] / beta:.4f} {spread_G[j]:.3e} "
          f"{spread_G[j] / abs(G_exact[j]):.3e} {spread_R[j]:.4f} "
          f"{inefficiency[j]:.2f}")
print(f"predicted floor of spread S/beta {floor / beta:.4f} E")
print(f"  Var(tr M) {tr_data.var():.4f}, "
      f"off-diagonal part {off_data.mean():.4f}")
print(f"noise exponent of G, n=100 to 500: {slope:.4f}")
print("self-energy scatter of 50 groups (E), n = 0, 10, 100, 500:")
print("  " + " ".join(f"{sigma_scatter[j]:.4f}" for j in (0, 3, 5, 6)))
print("finished without a failed check")
```

Running it gives:

```
U = 2.0 E, beta = 5.0 1/E, delta = 0.6
impurity level -0.8 E, in G0 0.20 E
bath level 0.3 E, hybridization 0.5 E
G0(0^-) = 0.438725 (dimensionless)
three vertices, times (1/E): [0.7 1.9 3.6]  s: [ 1. -1.  1.]
D row 1 [-0.66128  0.34171  0.29665]
D row 2 [-0.34252  0.53872  0.31569]
D row 3 [-0.30179 -0.30868 -0.66128]
M row 1 [-1.83832  0.95462 -0.36895]
M row 2 [-2.28567  3.74212  0.76109]
M row 3 [ 1.90592 -2.18249 -1.69913]
det D = 0.140779
G_C(3.0,1.0): G0 -0.298598, formula -2.308067, trace -2.308067
largest trace-formula difference 2.2e-15
Fourier test at omega = 1.88496 E, in 1/E:
  integral 0.0914323-0.7140998j, formula 0.0914323-0.7140998j
largest |M_ii| in bound test 9.627, bound 10.000
walkers 500, samples 30000, warm-up steps 300, spacing 20
mean order: MC 5.1032 +- 0.0224, exact 5.1476
largest measured order 17
<n_down> exact 0.478374, double occupancy 0.073610
<tr M>: MC 0.3321 +- 0.0872, exact 0.2163
n, omega (E), G exact (1/E), G MC (1/E), standard error (1/E)
  0    0.6283 5.3368e-04-6.9478e-01j 4.9362e-03-6.9800e-01j 1.0e-02
  1    1.8850 -1.5192e-02-4.1521e-01j -1.2524e-02-4.1525e-01j 3.4e-03
  3    4.3982 -6.2856e-03-2.1413e-01j -5.0137e-03-2.1396e-01j 8.9e-04
 10   13.1947 -8.7342e-04-7.5242e-02j -7.4556e-04-7.5270e-02j 1.1e-04
 30   38.3274 -1.0632e-04-2.6068e-02j -9.6122e-05-2.6065e-02j 1.3e-05
100  126.2920 -9.8243e-06-7.9175e-03j -8.2697e-06-7.9180e-03j 1.2e-06
500  628.9468 -3.9625e-07-1.5900e-03j -3.3499e-07-1.5899e-03j 4.7e-08
one-sample spreads: n, S/beta (E), G (1/E), G/|G exact|,
  random-time G (1/E); then error inefficiency factor
  0 0.6551 7.207e-01 1.037e+00 2.8356 6.05
  1 1.0895 2.664e-01 6.412e-01 2.8941 5.00
  3 1.3732 6.906e-02 3.224e-01 2.9159 4.96
 10 1.4386 8.237e-03 1.095e-01 2.9228 4.97
 30 1.4703 1.001e-03 3.838e-02 2.9232 4.84
100 1.5046 9.433e-05 1.191e-02 2.9234 4.66
500 1.4505 3.667e-06 2.306e-03 2.9234 4.86
predicted floor of spread S/beta 1.5110 E
  Var(tr M) 23.9656, off-diagonal part 33.1143
noise exponent of G, n=100 to 500: -2.0228
self-energy scatter of 50 groups (E), n = 0, 10, 100, 500:
  0.1480 0.1269 0.1279 0.1286
finished without a failed check
```

The output shows a noise exponent of \(-2.02\) between the two highest frequencies. The self-energy scatter stays near \(0.13\) energy units from \(n=10\) to \(n=500\).
